Large-Signal Chirp of a Directly Modulated Semiconductor Laser

When the drive current of a semiconductor laser is modulated, its optical frequency changes along with its power. The aim is to find this frequency change, the chirp, from the emitted power waveform P(t) alone, without assuming that the modulation is small.

The laser runs in a single mode above threshold. N is the carrier density in the active volume V. The mode occupies the larger volume V/Γ, where Γ is the confinement factor, and S is the photon density in that volume. Both densities are taken as uniform along the cavity. The rate equations are

dN/dt = I/(qV) − R(N) − v_g g S

dS/dt = Γ v_g g S − S/τp + R_sp

g = a(N − N_tr)/(1 + εS)

Here I is the current, q the elementary charge, R(N) the recombination rate without stimulated emission, v_g the group velocity, τp the photon lifetime and R_sp the mean spontaneous emission into the mode. The gain slope is a, the transparency density N_tr, and ε describes gain compression, the loss of gain at high photon density for fixed N. The temperature is constant. The field is proportional to √S exp[i(2πν₀t + φ)], so its instantaneous frequency exceeds ν₀ by Δν = (1/2π) dφ/dt.

**(a) How does a change of carrier density shift the frequency of the mode?**

Solution. Take a Fabry-Perot cavity of length L. A mode fits when the round-trip phase is a multiple of 2π:

2 n L ν/c = m, with m a fixed integer.

The product nν therefore stays constant. Let the carriers change the index of the active material by Δn. The mode index changes by ΓΔn, where Γ is the same factor that turns material gain into modal gain (for a TE slab mode it is the share of the intensity in the wells times n_active/n, which is about 1.1). The mode index n also depends on frequency. To first order,

n Δν + ν [(∂n/∂ν)Δν + ΓΔn] = 0

(n + ν ∂n/∂ν) Δν = −νΓΔn

The bracket on the left is the group index n_g. With v_g = c/n_g and λ = c/ν,

Δν = −νΓΔn/n_g = −Γ v_g Δn/λ

A uniform distributed-feedback (DFB) laser gives the same result if its grating coupling is unchanged, because a uniform index change enters its Bragg detuning through nν too.

The linewidth enhancement factor α links index to gain as both vary with N:

α = −(4π/λ)(dn/dN)/(dg/dN), with dg/dN = a taken without compression.

Hence Δn = −(αλ/4π) aΔN, and the two minus signs cancel:

Δν = (α/4π) Γ v_g a ΔN

For α > 0, more carriers mean a lower index and a higher frequency.

It is convenient to define the uncompressed modal gain rate G = Γ v_g a(N − N_tr), and to let ν₀ be the frequency at which G = 1/τp. Then ΔG = Γ v_g aΔN, and

Δν = (α/4π)(G − 1/τp)  (1)

Besides the constant slopes a and dn/dN, two assumptions enter here. The field must follow the resonance, so changes must be slow compared with a cavity round trip. And compression itself must not change the index. The second is reasonable if compression digs a narrow dip in the gain spectrum, symmetric about the laser line: the index change belonging to such a dip is antisymmetric and vanishes at its centre. Carrier heating has no such symmetry, so this remains an assumption of the model.

**(b) Eliminate the carrier density without linearizing.**

Solution. Divide the photon equation by S. Since Γ v_g g = G/(1 + εS),

d ln S/dt = G/(1 + εS) − 1/τp + R_sp/S

Solve for G:

G = (1 + εS)(d ln S/dt + 1/τp − R_sp/S)

Now subtract 1/τp. The product (1 + εS)/τp leaves εS/τp behind, so

G − 1/τp = (1 + εS)(d ln S/dt − R_sp/S) + εS/τp

and equation (1) becomes

Δν = (α/4π) [(1 + εS)(d ln S/dt − R_sp/S) + εS/τp]  (2)

No small-signal step was taken. The current and R(N) have dropped out: they determine which waveform S(t) occurs, but once S(t) is known the photon balance reveals the gain. The carrier density survives in the small term R_sp.

**(c) Express the chirp through the output power. Which terms may be dropped?**

Solution. The mode holds SV/Γ photons and loses SV/(Γτp) of them per second. If a fraction η of the lost photons leaves through the used facet,

P = η hν V S/(Γτp)  (3)

The factor between P and S is constant, the relative change of hν being negligible. Therefore d ln S/dt = d ln P/dt. Solving (3) for S gives

εS/τp = (ε/τp) · ΓτpP/(η hν V) = κP, with κ = Γε/(η hν V)

The photon lifetime cancels. If εS ≪ 1 and spontaneous emission is negligible, (2) reduces to

Δν(t) = (α/4π) [d ln P/dt + κP]  (4)

The first term is the transient chirp, the second the adiabatic chirp. The factor α/4π multiplies both. If P is the power per facet of a symmetric laser and η_tot counts both facets, then η = η_tot/2 and κ = 2Γε/(η_tot hν V).

The discarded part of (2) is

(α/4π) [εS d ln S/dt − (1 + εS)R_sp/S]

Its first piece is the fraction εS of the transient chirp. Its second piece grows as 1/S, so (4) fails at the start of a switch-on from below threshold, while spontaneous emission supplies much of the photon growth. It becomes usable once R_sp/S is small against d ln S/dt + εS/τp. During turn-on this means that the net growth, stimulated emission minus loss, must far exceed R_sp; when it is ten times R_sp, the law is still about 10 % too high. Stimulated emission larger than R_sp is not enough, since that already holds just below threshold, where the law fails.

Equation (3) can be checked against the current. In steady state, neglecting R_sp, Γ v_g g = 1/τp, so the stimulated rate is v_g g S = S/(Γτp). The carrier equation then gives

P = (η hν/q)[I − qV R(N)]

If N were perfectly clamped, the slope dP/dI would be η hν/q. Part (f) returns to this.

**(d) What does each term do when the power goes from one level P₁ to another level P₂?**

Solution. Integrate the transient frequency over the edge to obtain its phase:

2π (α/4π) ∫ (d ln P/dt) dt = (α/2) ln(P₂/P₁)

This phase depends on the two powers but not on the path between them. For a monotonic power edge of given shape, a faster edge makes the transient frequency excursion higher and shorter. After a pulse that returns to its starting power, the net transient phase is zero.

The adiabatic term leaves a steady shift:

Δν₂ − Δν₁ = (α/4π) κ(P₂ − P₁)  (5)

Its origin is visible in the steady photon balance without R_sp, which requires G = (1 + εS)/τp. At higher power the compressed gain must still equal the loss, so the uncompressed gain, and with it N, must rise. The extra carriers lower the index. Without compression N would be clamped and the shift would vanish.

Compression alone is not sufficient, however. Suppose the index followed the compressed gain. Then G in (1) would be replaced by G/(1 + εS), and the photon balance would give

Δν = (α/4π)(d ln S/dt − R_sp/S)

with no adiabatic term. In this model the steady shift needs both compression and an index that does not share in it.

**(e) What follows for a weak sinusoidal modulation?**

Solution. Let P = P₀ + Re[δP exp(iωt)] with |δP| ≪ P₀, and let δν be the complex amplitude of the frequency. To first order d ln P/dt has the amplitude iωδP/P₀, so

δν/δP = (α/4πP₀)(iω + κP₀)  (6)

For ω ≪ κP₀ the frequency follows the power in phase, with the constant ratio ακ/4π. For ω ≫ κP₀ it leads by nearly 90 degrees and the ratio grows with ω. The two parts are equal at

f = κP₀/2π

where the lead is 45 degrees. This crossover moves up in proportion to the power.

**(f) Evaluate the chirp of a 1550 nm laser switched between 3 and 10 mW.**

Solution. The parameters are rough typical values for an InGaAsP/InP quantum-well laser. The active region is 250 μm long and 1.5 μm wide with 42 nm total well thickness, so V = 1.575×10⁻¹¹ cm³. Further, Γ = 0.06, α = 3, ε = 2×10⁻¹⁷ cm³ and hν = 0.7999 eV = 1.282×10⁻¹⁹ J. Internal loss is 15 cm⁻¹, mirror loss 40 cm⁻¹, and 90 % of the mirror output leaves through the front facet:

η = 0.9 × 40/(40 + 15) = 0.6545

κ = (0.06 × 2×10⁻¹⁷)/(0.6545 × 1.282×10⁻¹⁹ × 1.575×10⁻¹¹) = 9.08×10¹¹ s⁻¹ W⁻¹

With α/4π = 0.2387 the adiabatic coefficient is

ακ/4π = 0.2387 × 9.08×10¹¹ Hz/W = 0.217 GHz/mW

and the steady shift between the levels is 0.217 × 7 = 1.52 GHz, or −12.2 pm in wavelength.

For the transient part a waveform is needed. The rate equations were integrated together with the phase of the complex field, starting from the steady state at 3 mW. The current rises from 11.65 to 25.12 mA and later returns, with edge midpoints at 200 and 1700 ps and 10–90 % edge times of 44 ps. The frequency was taken from the field's phase, and law (4) was evaluated from the power alone. Frequencies are measured from ν₀:

Highest frequency, 241 ps, P = 8.95 mW: transient 7.67, adiabatic 1.94, law 9.61, integration 9.75 GHz.

Peak power, 272 ps, P = 15.89 mW: transient −0.01, adiabatic 3.45, law 3.44, integration 3.44 GHz.

Plateau, 1500 ps, P = 10.00 mW: transient 0, adiabatic 2.17, law 2.17, integration 2.17 GHz.

Lowest frequency, 1752 ps, P = 3.43 mW: transient −5.95, adiabatic 0.74, law −5.21, integration −5.25 GHz.

The frequency peaks while the power is still rising. At the power maximum d ln P/dt vanishes, and the adiabatic term remains. The reference ν₀ is not the frequency of the low level, which lies at 0.217 × 3 = 0.65 GHz. Measured from there, the law gives an upward excursion of 9.0 GHz and a downward one of 5.9 GHz.

The largest deviation of the law is 1.6 % of the peak chirp. Most of it is the neglected factor 1 + εS. At 10 mW, εS = 0.0204, so at 8.95 mW it is 0.0183, and 0.0183 × 7.67 = 0.14 GHz, which is the difference between 9.75 and 9.61 GHz. Relation (2), which keeps this factor and R_sp, agrees with the integration to 0.0005 % of the peak chirp. Within the model (2) is exact, and this residue is the error of the numerical derivatives at the 0.25 ps sampling step; it falls as the square of the step. This agreement supports the algebra; it cannot show that the rate equations describe a given device.

Two control runs, each between the same steady powers, test the cause of the adiabatic shift. With ε = 0 the steady shift falls from 1.52 GHz to 3.0 MHz. With ε restored but the index following the compressed gain, it is also 3.0 MHz. This remainder is the spontaneous term −(α/4π)R_sp/S, which is less negative at the higher power.

The slope efficiency from the two steady currents is 0.520 W/A, against η hν/q = 0.524 W/A. The 0.7 % deficit comes from the imperfect clamping described in (d): the extra carriers at high power recombine and use about 0.1 mA of the 13.47 mA current step.

For the small-signal result take P₀ = 10 mW. The crossover is at 9.08×10⁹ s⁻¹/2π = 1.45 GHz. There (6) gives 0.307 GHz/mW and 45.0 degrees. An integration with the current modulated by 1 % gives 0.310 GHz/mW and 45.6 degrees. The factor 1 + εS again accounts for most of the difference, since it multiplies iω and arctan(1.0204) = 45.6 degrees.

**(g) Which neglected effects matter for this laser?**

Solution. Within the rate equations the corrections are small. The largest εS during the pulse is 0.032, reached at the power overshoot, and the spontaneous term stays within 11 MHz.

The constancy of a and α is less secure. The carrier density varies during the pulse by 7 % of its threshold value, 3.03×10¹⁸ cm⁻³. If the gain varied as the logarithm of N, its slope would vary as 1/N; with a constant dn/dN, α would then vary by about 7 % over this range. At the frequency peak N lies about 4.6 % above threshold, so the chirp would change by roughly half of 4.6 % of 9.75 GHz, about 0.2 GHz.

Heating is of similar size within the pulse, and it is by far the largest effect estimated here once a level is held. Assume a junction voltage of 1.0 V, a series resistance of 5 Ω and a wavelength tuning of 0.1 nm/K, again rough values. The tuning corresponds to −12.5 GHz/K. For the extra heat at the high level, take the extra electrical power minus the extra light from the front facet. This counts the extra light from the rear facet, 7 mW × 0.1/0.9 = 0.8 mW, as heat and is therefore somewhat too high:

1.0 V × 13.47 mA + 5 Ω × [(25.12 mA)² − (11.65 mA)²] − 7 mW = 8.95 mW

For an estimate on the high side, let all the heat of the 1.5 ns pulse stay in the mode volume V/Γ, with a heat capacity of 1.5 J/(cm³ K):

ΔT = (8.95×10⁻³ W × 1.5×10⁻⁹ s)/(1.5 × 1.575×10⁻¹¹/0.06 J/K) = 0.034 K

This lowers the frequency by 0.43 GHz, or 28 % of the adiabatic shift. Heat that flows away, or is released outside the mode, makes the mode-averaged warming smaller. Heat released in the wells gives at most about the same mode average, but the wells themselves are then hotter, by up to 0.034 K/Γ = 0.57 K. A tuning coefficient for uniform heating does not cover this, so the figure is an estimate and not a strict bound.

If the high level is held until the temperature settles, a thermal resistance of 80 K/W gives 0.72 K and −8.9 GHz. This is about six times the adiabatic shift and has the opposite sign. With these values the settled laser is red-shifted at the higher power, although (5) alone predicts a blue shift. Without a thermal term, law (4) therefore fails for levels held until the temperature settles, and a slow current sweep does not measure κ.

Real devices also depart from the model in ways not estimated here. In DFB lasers the photon density can vary along the cavity, and the carrier profile then changes with power, which adds its own frequency shift. Carriers stored in the layers around the wells can change the index as well. The compression factor ε is uncertain by a factor of a few between devices, and the adiabatic shift scales with it directly. The meaning of P matters too: if only a fraction C of the facet power is collected in a fibre and P denotes the fibre power, κ must be replaced by κ/C to give the same chirp. The transient term is unaffected, because a constant factor drops out of d ln P/dt.

The full set of values is in the numerical output below.

Numbers as computed

```
wavelength 1550 nm; photon energy 0.7999 eV
length 250 um, width 1.5 um, total well thickness 42 nm
active volume V = 1.5750e-11 cm3; Gamma = 0.06
alpha = 3.0; eps = 2.0e-17 cm3; gain slope = 6.0e-16 cm2
transparency density = 1.50e+18 cm-3; beta = 1e-04
recombination A = 1e+08 s-1, B = 1e-10 cm3/s, C = 4e-29 cm6/s
group index 3.7; phase index 3.2
internal loss 15 cm-1; mirror loss 40 cm-1; front share 0.9
photon lifetime = 2.244 ps; eta = 0.6545
threshold density = 3.028e+18 cm-3
kappa = 9.0827e+11 s-1 W-1
adiabatic coefficient alpha*kappa/4pi = 0.2168 GHz/mW
alpha/4pi = 0.2387
cavity shift for 1e17 cm-3: root 6.9638 GHz, formula 6.9636 GHz
levels 3 and 10 mW; currents 11.65 and 25.12 mA
slope efficiency: rate equations 0.5197 W/A, photon counting 0.5236 W/A
photon density at high level = 1.019e+15 cm-3
eps*S at high level = 0.0204
current pulse: midpoints 200 and 1700 ps, 10-90% edge 43.9 ps
instant: time ps | P mW | transient, adiabatic, law, simulated GHz
highest frequency: 241.2 | 8.950 | 7.672, 1.941, 9.613, 9.751
peak power: 271.8 | 15.886 | -0.006, 3.445, 3.439, 3.438
plateau: 1500.0 | 10.000 | 0.000, 2.168, 2.168, 2.167
lowest frequency: 1751.5 | 3.428 | -5.948, 0.743, -5.205, -5.250
lowest power after the pulse = 1.177 mW
steady shift: law 1.5178 GHz, simulated 1.5209 GHz
steady shift in wavelength = -12.16 pm
largest error / peak chirp: law 1.57 %, full relation 0.0005 %
control shift without compression = 2.99 MHz
control shift, index follows compressed gain = 3.01 MHz
crossover frequency at high level = 1.446 GHz
FM/AM at crossover, law: 0.3066 GHz/mW, 45.00 deg
FM/AM at crossover, simulated: 0.3099 GHz/mW, 45.56 deg
neglected eps*S, largest in pulse = 0.0324
neglected spontaneous term, largest = 11.0 MHz
carrier excursion / threshold density = 7.12 %
thermal inputs: 0.1 nm/K, 80 K/W, 1.5 J/(cm3 K), 1.0 V, 5 ohm
thermal tuning = -12.48 GHz/K; extra heat = 8.95 mW
heating in the pulse, upper bound: 0.0341 K, -0.425 GHz
heating if the high level is held: 0.716 K, -8.93 GHz
```
